**Static permittivity from the dielectric-loss integral**

The program tests ε(0) − 1 = (2/π)∫₀^∞ ε''(ω)/ω dω, where ε is the relative permittivity, ε'' its imaginary part and ω the angular frequency. It asserts the relation for a numerically transformed causal kernel and for a driven oscillator, and asserts that it fails for a kernel that responds before the field. It also compares the mean power absorbed by the oscillator with the formula containing ε''. For a quantum well, the spectral sum is compared with the finite-field response, and the predicted motion after a weak kick with time evolution. A Drude conductor satisfies the relation after its dc-conduction term is subtracted. For a SrTiO3 model with rough typical parameters, the static response and the loss integral both give ε(0) = 308.903, and doubling every damping leaves this value unchanged. The output also shows how temperature, bias, a 1 nm interlayer and leakage affect the estimates for a 10 nm gate film. The values for the stack of film and interlayer assume that neither layer conducts.

## Check in Python

```python
"""
Result under test (Gaussian units, fields varying as exp(-i w t)):
    eps(0) - 1 = (2/pi) * integral_0^inf  eps''(w) / w  dw
for a causal, linear medium D(t) = E(t) + integral_0^inf f(s) E(t-s) ds with
an integrable kernel f, hence without dc conduction.
eps'' is the imaginary part of the permittivity eps, called the loss.
Oscillator model: eps = 1 + sum Omega^2 / (w0^2 - w^2 - i g w), where Omega is
the strength, w0 the resonance and g the damping of a mode.
The example is a SrTiO3 gate film with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import sici

# Logarithmic frequency grid: dw / w = d(ln w)
log_w = np.linspace(np.log(1e-6), np.log(1e9), 400001)
w_grid = np.exp(log_w)


def permittivity(w, modes):
    total = 1.0 + 0.0j
    for resonance, strength, damping in modes:
        total = total + strength**2 / (resonance**2 - w**2 - 1j * damping * w)
    return total


def loss_integral(loss):
    return 2 / np.pi * trapezoid(loss, log_w)


# ---- General kernel: transform, finite cutoff, limit, role of causality ----
s = np.linspace(0, 40, 8001)
w = np.linspace(0, 60, 1201)
causal_kernel = s * np.exp(-s) * (1 + 0.6 * np.sin(2 * s))
early_kernel = 0.4 * s * np.exp(-1.5 * s)      # response before the cause
sine_over_w = s * np.sinc(np.outer(w, s) / np.pi)
causal_ratio = simpson(sine_over_w * causal_kernel, x=s, axis=1)
early_ratio = -simpson(sine_over_w * early_kernel, x=s, axis=1)
kernel_static = simpson(causal_kernel, x=s)
early_static = simpson(early_kernel, x=s)
kernel_rule = 2 / np.pi * simpson(causal_ratio, x=w)
assert abs(kernel_rule - kernel_static) < 1e-5
cut = 101
partial = 2 / np.pi * simpson(causal_ratio[:cut], x=w[:cut])
partial_si = 2 / np.pi * simpson(causal_kernel * sici(w[cut - 1] * s)[0], x=s)
assert abs(partial - partial_si) < 1e-5
two_sided_static = kernel_static + early_static
two_sided_rule = 2 / np.pi * simpson(causal_ratio + early_ratio, x=w)
assert abs(two_sided_rule - (kernel_static - early_static)) < 1e-5
assert abs(two_sided_rule - two_sided_static) > 0.1

# ---- Equation of motion: static polarization and absorbed power ----
w0, strength0, damping0, drive = 1.0, 1.5, 0.3, 0.8
test_mode = [(w0, strength0, damping0)]


def motion(t, y, frequency):
    field = np.cos(frequency * t)
    force = strength0**2 * field / (4 * np.pi)
    return [y[1], force - w0**2 * y[0] - damping0 * y[1], field * y[1]]


options = dict(method="DOP853", rtol=1e-10, atol=1e-12)
step = solve_ivp(motion, (0, 150), [0, 0, 0], args=(0.0,), **options)
motion_static = 4 * np.pi * step.y[0, -1]
assert abs(loss_integral(permittivity(w_grid, test_mode).imag)
           - motion_static) < 1e-5
period = 2 * np.pi / drive
driven = solve_ivp(motion, (0, 21 * period), [0, 0, 0], args=(drive,),
                   t_eval=[20 * period, 21 * period], **options)
mean_power = (driven.y[2, 1] - driven.y[2, 0]) / period
power_formula = drive * permittivity(drive, test_mode).imag / (8 * np.pi)
assert abs(mean_power / power_formula - 1) < 1e-5

# ---- Quantum anharmonic well, hbar = m = e = 1 ----
x = np.linspace(-6, 6, 301)
dx = x[1] - x[0]
hamiltonian = (np.diag(1 / dx**2 + x**2 / 2 + 0.2 * x**3 + 0.1 * x**4)
               - np.diag(np.full(300, 0.5 / dx**2), 1)
               - np.diag(np.full(300, 0.5 / dx**2), -1))
energy, states = np.linalg.eigh(hamiltonian)
x_matrix = states.T @ (x[:, None] * states)
gaps = energy[1:] - energy[0]
weights = x_matrix[1:, 0]**2
spectral_alpha = 2 * np.sum(weights / gaps)


def position_in_field(field):
    ground = np.linalg.eigh(hamiltonian - np.diag(field * x))[1][:, 0]
    return np.sum(x * ground**2)


small = 1e-3
field_alpha = (position_in_field(small) - position_in_field(-small)) / (2*small)
assert abs(field_alpha / spectral_alpha - 1) < 1e-4


def position_after_kick(kick, time):
    amplitudes = states.T @ (np.exp(1j * kick * x) * states[:, 0])
    amplitudes = amplitudes * np.exp(-1j * energy * time)
    return np.real(np.conj(amplitudes) @ x_matrix @ amplitudes)


for time in (0.7, 2.3, 6.1):
    kicked = (position_after_kick(small, time)
              - position_after_kick(-small, time)) / (2 * small)
    assert abs(kicked - 2 * np.sum(weights * np.sin(gaps * time))) < 1e-4

# ---- Conductor: the dc pole must be subtracted ----
plasma, rate = 1.3, 0.4
drude_loss = (1 - plasma**2 / (w_grid * (w_grid + 1j * rate))).imag
dc_loss = plasma**2 / (rate * w_grid)          # 4 pi sigma / w
low_w = 1e-4
drude_static = (1 - plasma**2 / (low_w * (low_w + 1j * rate))).real - 1
drude_rule = loss_integral(drude_loss - dc_loss)
assert abs(drude_rule - drude_static) < 1e-4

# ---- SrTiO3 model: resonance, strength, damping in meV ----
sto_modes = [(11.0, 190.0, 2.0), (22.0, 42.0, 1.0),
             (68.0, 94.0, 3.0), (7000.0, 14000.0, 1000.0)]
sto_loss = permittivity(w_grid, sto_modes).imag
sto_static = permittivity(0.0, sto_modes).real
sto_rule = 1 + loss_integral(sto_loss)
assert abs(sto_rule / sto_static - 1) < 1e-6
mode_parts = [loss_integral(permittivity(w_grid, [m]).imag) for m in sto_modes]
for part, (resonance, strength, damping) in zip(mode_parts, sto_modes):
    assert abs(part / (strength / resonance)**2 - 1) < 1e-5

broad_modes = [(a, b, 2 * c) for a, b, c in sto_modes]
broad_loss = permittivity(w_grid, broad_modes).imag
broad_rule = 1 + loss_integral(broad_loss)
assert abs(broad_rule / sto_static - 1) < 1e-6

strength_moments = [trapezoid(w_grid**2 * permittivity(w_grid, [m]).imag, log_w)
                    for m in sto_modes]
for moment, mode in zip(strength_moments, sto_modes):
    assert abs(moment / (np.pi / 2 * mode[1]**2) - 1) < 1e-5
soft_strength_share = strength_moments[0] / sum(strength_moments)
soft_static_share = mode_parts[0] / (sto_static - 1)

running = 2 / np.pi * cumulative_trapezoid(sto_loss, log_w, initial=0)
edges = [w_grid[0], 5.0, 15.0, 100.0, 3200.0, w_grid[-1]]
window_parts = np.diff(np.interp(np.log(edges), log_w, running))
assert abs(window_parts.sum() - (sto_static - 1)) < 1e-3
electronic_loss = permittivity(w_grid, sto_modes[3:]).imag
electronic_running = 2 / np.pi * cumulative_trapezoid(electronic_loss, log_w,
                                                     initial=0)
subgap_part = np.interp(np.log(3200.0), log_w, electronic_running)
lattice_rule = np.interp(np.log(1000.0), log_w, running)
window_eps = permittivity(1000.0, sto_modes).real
assert abs(lattice_rule - (sto_static - window_eps)) < 0.01 * sto_static

# ---- Device numbers and neglected effects, SI units inside ----
eps0 = const.epsilon_0
film, interlayer, oxide_k, bias = 10e-9, 1e-9, 3.9, 1.0
beta = 8e9                                     # V m^5 / C^3, rough
capacitance = eps0 * sto_static / film
equivalent_oxide = film * oxide_k / sto_static

room_t, hot_t, curie_t = 300.0, 358.0, 40.0   # K, rough Curie temperature
hot_resonance = 11.0 * np.sqrt((hot_t - curie_t) / (room_t - curie_t))
hot_modes = [(hot_resonance, 190.0, 2.0)] + sto_modes[1:]
hot_static = 1 + loss_integral(permittivity(w_grid, hot_modes).imag)
assert abs(hot_static / permittivity(0.0, hot_modes).real - 1) < 1e-6


def film_field(charge):
    return charge / (eps0 * sto_static) + beta * charge**3


def stack_charge(voltage, oxide):
    def mismatch(charge):
        return (film * film_field(charge)
                + oxide * charge / (eps0 * oxide_k) - voltage)
    return brentq(mismatch, -2, 2, xtol=1e-15)


def small_signal_capacitance(voltage, oxide):
    dv = 1e-3
    return (stack_charge(voltage + dv, oxide)
            - stack_charge(voltage - dv, oxide)) / (2 * dv)


biased_k = small_signal_capacitance(bias, 0.0) * film / eps0
bare_charge = stack_charge(bias, 0.0)
slope_k = 1 / (eps0 * (1 / (eps0 * sto_static) + 3 * beta * bare_charge**2))
assert abs(biased_k / slope_k - 1) < 1e-4
stack_zero = small_signal_capacitance(0.0, interlayer)
series_formula = eps0 / (film / sto_static + interlayer / oxide_k)
assert abs(stack_zero / series_formula - 1) < 1e-4
stack_biased = small_signal_capacitance(bias, interlayer)
stack_d = stack_charge(bias, interlayer)
stack_film_field = film_field(stack_d)
stack_oxide_field = stack_d / (eps0 * oxide_k)
film_limit, oxide_limit = 2e8, 1e9             # V/m, rough breakdown fields

leakage = 1e4                                 # A/m^2, rough gate limit
conductivity = leakage / (bias / film)


def leakage_part(start_hz):
    start = 2 * np.pi * start_hz
    grid = np.linspace(np.log(start), np.log(start * 1e9), 100001)
    return 2 / np.pi * trapezoid(conductivity / (eps0 * np.exp(grid)), grid)


swamp_hz = conductivity / (np.pi**2 * eps0 * (sto_static - 1))
assert abs(leakage_part(swamp_hz) / (sto_static - 1) - 1) < 1e-5

# ---- Printed results ----
print(f"Test kernel: static eps-1 = {kernel_static:.6f}")
print(f"Test kernel: loss integral = {kernel_rule:.6f}")
print(f"Two-sided kernel: static eps-1 = {two_sided_static:.6f}")
print(f"Two-sided kernel: loss integral = {two_sided_rule:.6f}")
print(f"Quantum well: finite-field response = {field_alpha:.5f} (hbar=m=e=1)")
print(f"Quantum well: spectral sum = {spectral_alpha:.5f} (hbar=m=e=1)")
print(f"Drude: low-frequency Re eps-1 = {drude_static:.4f}")
print(f"Drude: subtracted loss integral = {drude_rule:.4f}")
for number, (mode, part) in enumerate(zip(sto_modes, mode_parts), 1):
    print(f"Mode {number}: resonance {mode[0]:.0f}, strength {mode[1]:.0f}, "
          f"damping {mode[2]:.0f} meV")
    print(f"Mode {number}: part of static eps = {part:.3f}")
soft_thz = 11e-3 * const.e / const.h / 1e12
print(f"Soft-mode frequency = {soft_thz:.2f} THz")
print(f"SrTiO3 static eps, zero-frequency response = {sto_static:.3f}")
print(f"SrTiO3 static eps, from loss integral = {sto_rule:.3f}")
peak = np.argmax(sto_loss)
print(f"Loss peak = {sto_loss[peak]:.0f} at {w_grid[peak]:.2f} meV")
print(f"Loss peak, all dampings doubled = {broad_loss.max():.0f}")
print(f"Static eps, all dampings doubled = {broad_rule:.3f}")
names = ["below 5 meV", "5-15 meV", "15-100 meV", "0.1-3.2 eV", "above 3.2 eV"]
for name, part in zip(names, window_parts):
    print(f"Loss-integral part {name} = {part:.3f}")
print(f"Soft-mode share of static eps-1 = {100*soft_static_share:.2f} %")
print(f"Soft-mode share of model strength = {100*soft_strength_share:.4f} %")
print(f"Loss integral up to 1 eV = {lattice_rule:.3f}")
print(f"Re eps at 1 eV = {window_eps:.3f}")
print(f"Electronic-oscillator part below 3.2 eV gap = {subgap_part:.3f}")
print(f"Film {film*1e9:.0f} nm: capacitance = {capacitance*100:.2f} uF/cm2")
print(f"Equivalent oxide thickness = {equivalent_oxide*1e9:.3f} nm")
print(f"Temperatures: room {room_t:.0f}, hot {hot_t:.0f}, Curie {curie_t:.0f} K")
print(f"Hot soft-mode energy = {hot_resonance:.2f} meV")
print(f"Hot static eps = {hot_static:.1f}")
print(f"Saturation coefficient beta = {beta:.1e} V m^5/C^3")
print(f"Bare film at {bias:.0f} V: field = {bias/film/1e8:.2f} MV/cm")
print(f"Bare film at 1 V: charge = {bare_charge*100:.2f} uC/cm2")
print(f"Bare film at 1 V: small-signal eps = {biased_k:.1f}")
print(f"Interlayer: {interlayer*1e9:.0f} nm, eps = {oxide_k:.1f}")
print(f"Stack capacitance at 0 V = {stack_zero*100:.3f} uF/cm2")
print(f"Stack capacitance at 1 V = {stack_biased*100:.3f} uF/cm2")
print(f"Stack at 1 V: film field = {stack_film_field/1e8:.3f} MV/cm")
print(f"Stack at 1 V: interlayer field = {stack_oxide_field/1e8:.2f} MV/cm")
print(f"Rough breakdown: film {film_limit/1e8:.0f}, "
      f"interlayer {oxide_limit/1e8:.0f} MV/cm")
print(f"Leakage {leakage/1e4:.0f} A/cm2: "
      f"conductivity = {conductivity/100:.1e} S/cm")
print(f"Leakage part of integral from 1 MHz up = {leakage_part(1e6):.3f}")
print(f"Leakage part of integral from 1 kHz up = {leakage_part(1e3):.0f}")
print(f"Leakage part equals eps-1 at start {swamp_hz/1e3:.2f} kHz")
print("every check passed")
```

Output:

```
Test kernel: static eps-1 = 1.096000
Test kernel: loss integral = 1.096000
Two-sided kernel: static eps-1 = 1.273778
Two-sided kernel: loss integral = 0.918224
Quantum well: finite-field response = 0.77496 (hbar=m=e=1)
Quantum well: spectral sum = 0.77496 (hbar=m=e=1)
Drude: low-frequency Re eps-1 = -10.5625
Drude: subtracted loss integral = -10.5625
Mode 1: resonance 11, strength 190, damping 2 meV
Mode 1: part of static eps = 298.347
Mode 2: resonance 22, strength 42, damping 1 meV
Mode 2: part of static eps = 3.645
Mode 3: resonance 68, strength 94, damping 3 meV
Mode 3: part of static eps = 1.911
Mode 4: resonance 7000, strength 14000, damping 1000 meV
Mode 4: part of static eps = 4.000
Soft-mode frequency = 2.66 THz
SrTiO3 static eps, zero-frequency response = 308.903
SrTiO3 static eps, from loss integral = 308.903
Loss peak = 1644 at 10.96 meV
Loss peak, all dampings doubled = 828
Static eps, all dampings doubled = 308.903
Loss-integral part below 5 meV = 18.327
Loss-integral part 5-15 meV = 269.337
Loss-integral part 15-100 meV = 16.216
Loss-integral part 0.1-3.2 eV = 0.217
Loss-integral part above 3.2 eV = 3.806
Soft-mode share of static eps-1 = 96.90 %
Soft-mode share of model strength = 0.0184 %
Loss integral up to 1 eV = 303.955
Re eps at 1 eV = 5.035
Electronic-oscillator part below 3.2 eV gap = 0.194
Film 10 nm: capacitance = 27.35 uF/cm2
Equivalent oxide thickness = 0.126 nm
Temperatures: room 300, hot 358, Curie 40 K
Hot soft-mode energy = 12.17 meV
Hot static eps = 254.5
Saturation coefficient beta = 8.0e+09 V m^5/C^3
Bare film at 1 V: field = 1.00 MV/cm
Bare film at 1 V: charge = 16.86 uC/cm2
Bare film at 1 V: small-signal eps = 107.8
Interlayer: 1 nm, eps = 3.9
Stack capacitance at 0 V = 3.066 uF/cm2
Stack capacitance at 1 V = 3.045 uF/cm2
Stack at 1 V: film field = 0.114 MV/cm
Stack at 1 V: interlayer field = 8.86 MV/cm
Rough breakdown: film 2, interlayer 10 MV/cm
Leakage 1 A/cm2: conductivity = 1.0e-06 S/cm
Leakage part of integral from 1 MHz up = 1.144
Leakage part of integral from 1 kHz up = 1144
Leakage part equals eps-1 at start 3.72 kHz
every check passed
```
